# Aromatic Solvent Shifts: Why Neighbour Anisotropy Needs Orientation–Position Correlation: verification in Python

```python
"""
Neighbour-anisotropy NMR shift from anisotropic solvent molecules.

Result under test: randomly oriented neighbours give zero mean shift, while
hard discs around a spherical solute give, to first order in density,
    shift = density * dchi * J / 3,
    J = 2/3 - integral_0^a rc^2/(rc^2+z^2)^(3/2) dz,  rc = b + sqrt(a^2-z^2).

Symbols: dchi = chi_parallel - chi_perpendicular of one molecule (SI, m^3);
b = radius of the thin disc core; h = half thickness of the rounded disc;
s = solute radius; a = s + h = closest distance of nucleus and disc core;
u = |cos(angle between disc axis and line to nucleus)|; r = distance of the
nucleus from the disc centre. Positive shift = higher frequency.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
from scipy.constants import N_A, mu_0
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe

rng = np.random.default_rng(12345)


def gauss(lo, hi, n=60):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * w


def sphere_grid(n=12):
    """Directions and weights (sum 1) for averages over the unit sphere."""
    c, w = gauss(-1, 1, n)
    phi = 2 * np.pi * np.arange(2 * n) / (2 * n)
    C, P = np.meshgrid(c, phi, indexing="ij")
    S = np.sqrt(1 - C**2)
    v = np.stack([S * np.cos(P), S * np.sin(P), C], axis=-1).reshape(-1, 3)
    return v, np.repeat(w / 2, 2 * n) / (2 * n)


def disc_distance(z, rho, b):
    """Distance of a point from a thin disc of radius b."""
    return np.sqrt(z**2 + np.maximum(rho - b, 0)**2)


def rod_distance(z, rho, half_length):
    """Distance of a point from a thin rod."""
    return np.sqrt(rho**2 + np.maximum(np.abs(z) - half_length, 0)**2)


def J_contact(distance, size, a, kink):
    """J from contact distances found numerically from the geometry."""
    total = 0.0
    for lo, hi in ((0, kink), (kink, 1)):
        for u, w in zip(*gauss(lo, hi, 40)):
            sine = np.sqrt(1 - u * u)
            rc = brentq(lambda r: distance(r * u, r * sine, size) - a,
                        0.5 * a, 2 * (a + size), xtol=1e-14)
            total -= w * (3 * u * u - 1) * np.log(rc)
    return total


def J_disc(a, b):
    """Final one-dimensional formula; z = a sin(t) removes the end root."""
    def f(t):
        rc = b + a * np.cos(t)
        return rc**2 / (rc**2 + (a * np.sin(t))**2)**1.5 * a * np.cos(t)
    return 2 / 3 - quad(f, 0, np.pi / 2, epsabs=1e-13, epsrel=1e-12)[0]


def J_rod(a, l):
    side = quad(lambda z: a**2 / (a**2 + z**2)**1.5, 0, l)[0]

    def cap(x):
        rc2 = a * a - x * x
        return rc2 / (rc2 + (x + l)**2)**1.5
    return 2 / 3 - side - quad(cap, 0, a)[0]


def u_star(r, a, b):
    """Smallest allowed |cos| at distance r, for a <= r <= a+b."""
    if r <= np.hypot(a, b):
        return a / r
    q = (r * r + b * b - a * a) / (2 * b * r)
    return np.sqrt(max(0.0, 1 - q * q))


# ---- model parameters
s, h, b, loop = 0.20, 0.17, 0.20, 0.14
a = s + h
dchi_molar = -7.5e-10          # m^3/mol
conc = 1.0                     # mol/L
dchi = dchi_molar / N_A
density = conc * 1e3 * N_A     # 1/m^3
corner = np.hypot(a, b)

# ---- pair shift from the induced dipole, averaged over field directions
M = rng.normal(size=(3, 3))
chi = M + M.T
dirs, wts = sphere_grid()


def pair_shift_direct(rhat, r, tensor):
    B0 = dirs
    m = B0 @ tensor / mu_0
    B = mu_0 / (4 * np.pi * r**3) * (3 * np.outer(m @ rhat, rhat) - m)
    return np.sum(wts * np.sum(B * B0, axis=1))


direct = np.array([pair_shift_direct(v, 1.3, chi) for v in dirs])
formula = (3 * np.einsum("ni,ij,nj->n", dirs, chi, dirs)
           - np.trace(chi)) / (12 * np.pi * 1.3**3)
assert np.allclose(direct, formula, atol=1e-12)
assert np.max(np.abs(direct)) > 1e-3
assert abs(np.sum(wts * direct)) < 1e-12      # random orientation: zero
axial = np.diag([-1.0, -1.0, -3.0])           # dchi = -2
v = np.array([0.6, 0.0, 0.8])
assert np.isclose(pair_shift_direct(v, 1.3, axial),
                  -2 * (3 * 0.64 - 1) / (12 * np.pi * 1.3**3))

# ---- independent orientation and position directions in a solute frame
n_set = rng.normal(size=(60, 3)) * [1, 1, 3]
r_set = rng.normal(size=(70, 3)) * [1, 2, 4]
n_set /= np.linalg.norm(n_set, axis=1)[:, None]
r_set /= np.linalg.norm(r_set, axis=1)[:, None]
mean_P2 = np.mean((3 * (n_set @ r_set.T)**2 - 1) / 2)
Qn = n_set.T @ n_set / 60 - np.eye(3) / 3
Qr = r_set.T @ r_set / 70 - np.eye(3) / 3
assert np.isclose(mean_P2, 1.5 * np.sum(Qn * Qr)) and abs(mean_P2) > 0.01

# ---- sample-shape term of an isotropic medium outside a small sphere
needle = quad(lambda u: -(3*u*u - 1) * 0.5 * np.log(1 - u*u), 0, 1)[0]
slab = quad(lambda u: -(3*u*u - 1) * np.log(u), 0, 1)[0]
assert abs(needle - (1/3 - 0)) < 1e-7 and abs(slab - (1/3 - 1)) < 1e-7


# ---- extended current: loop field by the Biot-Savart sum
def loop_field(r, u, c):
    """4 pi B_z/(mu0 m); tends to (3u^2-1)/r^3 far away."""
    phi = 2 * np.pi * np.arange(240) / 240
    r, u = np.broadcast_arrays(r, u)
    rho = (r * np.sqrt(1 - u * u))[..., None]
    d2 = c * c + (r * r)[..., None] - 2 * c * rho * np.cos(phi)
    return 2 * np.mean(c * (c - rho * np.cos(phi)) / d2**1.5, axis=-1) / c**2


uu, wu = gauss(0, 1, 80)
avg_out = np.sum(wu * loop_field(0.30, uu, loop)) * loop**3
avg_in = np.sum(wu * loop_field(0.07, uu, loop)) * loop**3
centre = float(loop_field(0.0, 0.0, loop)) * loop**3
assert abs(avg_out) < 1e-9
assert abs(avg_in - centre) < 1e-8 and abs(centre - 2) < 1e-10

# ---- hard discs: allowed orientations at one distance, from geometry
profile = []
u_mid = (np.arange(400000) + 0.5) / 400000
for r in (0.38, 0.40, 0.45, 0.50, 0.55):
    ok = disc_distance(r * u_mid, r * np.sqrt(1 - u_mid**2), b) >= a
    g_num, S_num = ok.mean(), np.mean((3 * u_mid[ok]**2 - 1) / 2)
    us = u_star(r, a, b)
    assert abs(g_num - (1 - us)) < 1e-5
    assert abs(S_num - us * (1 + us) / 2) < 1e-4
    profile.append((r, 1 - us, us * (1 + us) / 2))

# ---- J by three routes, and the two distance bands
J = J_disc(a, b)
J_geo = J_contact(disc_distance, b, a, a / corner)


def band(lo, hi):
    return quad(lambda r: u_star(r, a, b) * (1 - u_star(r, a, b)**2) / r,
                lo, hi, epsabs=1e-11)[0]


J_face, J_rim = band(a, corner), band(corner, a + b)
u0 = a / corner
assert abs(J - J_geo) < 1e-8
assert abs(J - J_face - J_rim) < 1e-8
assert abs(J_face - (2/3 - u0 + u0**3 / 3)) < 1e-9

# ---- rods of the same size ratio reverse the sign
Jr = J_rod(a, b)
assert abs(Jr - J_contact(rod_distance, b, a, b / corner)) < 1e-8 and Jr < 0

# ---- limiting laws
assert abs(J_disc(1, 0.01) / (np.pi * 0.01 / 16) - 1) < 1e-3
assert abs(J_disc(1, 100) - (2/3 - 1/100 + np.pi / 4 / 100**2)) < 1e-6

# ---- direct sampling of positions and orientations in three dimensions
N = 2_000_000


def unit_vectors():
    x = rng.normal(size=(N, 3))
    return x / np.linalg.norm(x, axis=1)[:, None]


lo, hi = 0.9 * a, 1.1 * (a + b)
width = np.log(hi / lo)
r = lo * np.exp(width * rng.random(N))
rhat, axis = unit_vectors(), unit_vectors()
cosine = np.sum(rhat * axis, axis=1)
free = disc_distance(r * cosine, r * np.sqrt(np.maximum(0, 1 - cosine**2)),
                     b) >= a
sample = width * free * (3 * cosine**2 - 1)
J_mc, err_mc = sample.mean(), sample.std() / np.sqrt(N)
new_cos = np.sum(rhat * unit_vectors(), axis=1)   # same positions, random axes
sample0 = width * free * (3 * new_cos**2 - 1)
J_rand, err_rand = sample0.mean(), sample0.std() / np.sqrt(N)
assert abs(J_mc - J) < 5 * err_mc and J > 20 * err_mc
assert abs(J_rand) < 5 * err_rand


# ---- current loop in place of the point dipole
def J_loop(a, b, c):
    def f(t):
        z, rc = a * np.sin(t), b + a * np.cos(t)
        m = 4 * c * rc / ((c + rc)**2 + z * z)
        A = 4 / (np.sqrt(m) * np.pi * c * c) * np.sqrt(c / rc) * (
            (1 - m / 2) * ellipk(m) - ellipe(m))
        return rc * A * a * np.cos(t)
    return 2 / 3 - quad(f, 0, np.pi / 2, epsabs=1e-11)[0]


JL = J_loop(a, b, loop)
JL_direct = 0.0
for r1, r2 in ((a, corner), (corner, a + b)):
    for rr, wr in zip(*gauss(r1, r2, 60)):
        x, w = gauss(u_star(rr, a, b), 1, 30)
        JL_direct += wr * rr**2 * np.sum(w * loop_field(rr, x, loop))
assert abs(JL - JL_direct) < 3e-5      # root-type end point limits the sum
assert abs(J_loop(a, b, 0.005) - J) < 1e-3

# ---- numbers
nm3 = 1e-27
face_ppm = 1e6 * dchi * 2 / (12 * np.pi * a**3 * nm3)
edge_ppm = -1e6 * dchi / (12 * np.pi * (a + b)**3 * nm3)
shift = 1e6 * density * dchi * J / 3
shift_loop = 1e6 * density * dchi * JL / 3
volume = 2*np.pi*b*b*h + np.pi**2*b*h*h + 4*np.pi*h**3/3
assert shift < 0

print(f"solute radius s = {s:.2f} nm")
print(f"disc half thickness h = {h:.2f} nm")
print(f"disc core radius b = {b:.2f} nm")
print(f"face contact distance a = {a:.2f} nm")
print(f"edge contact distance a+b = {a+b:.2f} nm")
print(f"band boundary sqrt(a^2+b^2) = {corner:.4f} nm")
print(f"size ratio b/a = {b/a:.4f}")
print(f"molar dchi = {dchi_molar:.2e} m^3/mol")
print(f"molecular dchi = {dchi:.4e} m^3")
print(f"concentration = {conc:.1f} mol/L")
print(f"number density = {density:.4e} 1/m^3")
print(f"density*dchi = {density*dchi:.3e} (dimensionless)")
print(f"disc volume = {volume:.4f} nm^3")
print(f"packing fraction = {density*volume*nm3:.4f}")
print(f"one neighbour, face contact: shift = {face_ppm:.3f} ppm")
print(f"one neighbour, edge contact: shift = {edge_ppm:.3f} ppm")
for r_, g_, S_ in profile:
    print(f"r = {r_:.2f} nm: g = {g_:.4f}, S = {S_:.4f}")
print(f"J, final formula = {J:.6f}")
print(f"J, contact-distance integral = {J_geo:.6f}")
print(f"J, band a to sqrt(a^2+b^2) = {J_face:.6f}")
print(f"J, band sqrt(a^2+b^2) to a+b = {J_rim:.6f}")
print(f"J, sampled hard discs = {J_mc:.5f} +/- {err_mc:.5f}")
print(f"J, same positions, random axes = {J_rand:.5f} +/- {err_rand:.5f}")
print(f"J, rod of half length b = {Jr:.6f}")
for k in (0.1, 0.25, 0.5, 1, 2, 5, 20, 100):
    print(f"b/a = {k:g}: J = {J_disc(1, k):.5f}")
print(f"small-ratio law pi*(b/a)/16 at example = {np.pi*b/a/16:.5f}")
print(f"mean shift, point dipoles = {shift:.5f} ppm")
print(f"loop radius = {loop:.2f} nm")
print(f"J, current loop = {JL:.6f}")
print(f"J, current loop, direct field sum = {JL_direct:.6f}")
print(f"mean shift, current loop = {shift_loop:.5f} ppm")
print(f"loop/point ratio = {JL/J:.4f}")
print(f"loop field sphere average*c^3, r=0.30 nm: {abs(avg_out):.1e}")
print(f"loop field sphere average*c^3, r=0.07 nm: {avg_in:.6f}")
print(f"bulk shift/chi_v: needle along field {needle:.4f}, "
      f"slab across field {slab:.4f}")
print("all good")
```

Printed output:

```
solute radius s = 0.20 nm
disc half thickness h = 0.17 nm
disc core radius b = 0.20 nm
face contact distance a = 0.37 nm
edge contact distance a+b = 0.57 nm
band boundary sqrt(a^2+b^2) = 0.4206 nm
size ratio b/a = 0.5405
molar dchi = -7.50e-10 m^3/mol
molecular dchi = -1.2454e-33 m^3
concentration = 1.0 mol/L
number density = 6.0221e+26 1/m^3
density*dchi = -7.500e-07 (dimensionless)
disc volume = 0.1204 nm^3
packing fraction = 0.0725
one neighbour, face contact: shift = -1.304 ppm
one neighbour, edge contact: shift = 0.178 ppm
r = 0.38 nm: g = 0.0263, S = 0.9609
r = 0.40 nm: g = 0.0750, S = 0.8903
r = 0.45 nm: g = 0.1902, S = 0.7328
r = 0.50 nm: g = 0.3566, S = 0.5287
r = 0.55 nm: g = 0.6442, S = 0.2412
J, final formula = 0.108231
J, contact-distance integral = 0.108231
J, band a to sqrt(a^2+b^2) = 0.013890
J, band sqrt(a^2+b^2) to a+b = 0.094341
J, sampled hard discs = 0.10822 +/- 0.00027
J, same positions, random axes = -0.00010 +/- 0.00023
J, rod of half length b = -0.123789
b/a = 0.1: J = 0.01968
b/a = 0.25: J = 0.04956
b/a = 0.5: J = 0.10008
b/a = 1: J = 0.19526
b/a = 2: J = 0.33164
b/a = 5: J = 0.49637
b/a = 20: J = 0.61861
b/a = 100: J = 0.65675
small-ratio law pi*(b/a)/16 at example = 0.10613
mean shift, point dipoles = -0.02706 ppm
loop radius = 0.14 nm
J, current loop = 0.105728
J, current loop, direct field sum = 0.105728
mean shift, current loop = -0.02643 ppm
loop/point ratio = 0.9769
loop field sphere average*c^3, r=0.30 nm: 6.2e-17
loop field sphere average*c^3, r=0.07 nm: 2.000000
bulk shift/chi_v: needle along field 0.3333, slab across field -0.6667
all good
```
